# X-ray reflectivity of a thin film: critical angle, Kiessig fringes, roughness

## 1. Premises and conventions

- A plane monochromatic wave of vacuum wavelength $\lambda$ and wavenumber $k=2\pi/\lambda$ falls on a layered sample. The grazing angle $\theta$ is measured from the surface.
- Medium 0 is vacuum, medium 1 a film of thickness $t$, medium 2 a semi-infinite substrate. The $z$ axis points into the sample, and $z=0$ is the mean film surface.
- Time dependence is $e^{-i\omega t'}$, with $t'$ the time. A wave $e^{+ik_jz}$ with $k_j>0$ runs downward.
- The electric field is parallel to the interfaces (s polarisation). The media are nonmagnetic and do not absorb.
- The electrons counted in the density $\rho_e$ respond as free electrons.
- $R=|r|^2$ is the specular reflectivity and $r$ its amplitude.

## 2. Refractive index

A free electron in the field $E=E_0\cos\omega t'$ obeys $m_e\ddot x=-eE$. The oscillating solution is
$$x=\frac{eE}{m_e\omega^2}.$$
The polarisation is $P=-e\rho_e x$, so
$$n^2=1+\frac{P}{\varepsilon_0E}=1-\frac{\rho_e e^2}{\varepsilon_0m_e\omega^2}.$$
Insert $\omega=2\pi c/\lambda$ and the classical electron radius $r_e=e^2/(4\pi\varepsilon_0m_ec^2)$:
$$n^2=1-2\delta,\qquad \boxed{\delta=\frac{r_e\lambda^2\rho_e}{2\pi}}.$$
This defines $\delta$ here. To first order in $\delta$, $n=1-\delta$.

## 3. Critical angle

Translation symmetry along a flat interface conserves the parallel wavenumber $k\cos\theta$. In medium $j$ the normal wavenumber is therefore
$$k_j=\sqrt{n_j^2k^2-k^2\cos^2\theta}=k\sqrt{\sin^2\theta-2\delta_j},\qquad \delta_0=0.$$
Where the radicand is negative, take the root with positive imaginary part, so that the wave in the substrate decays with depth.

The wavenumber $k_j$ changes from imaginary to real at
$$\sin\theta_{cj}=\sqrt{2\delta_j},\qquad\text{for small angles}\quad\boxed{\theta_{cj}=\sqrt{2\delta_j}}.$$

**Which critical angle ends total reflection?** Write the field as $\psi(z)$ times the common parallel phase. It obeys $\psi''=-k_j^2\psi$ with real $k_j^2$, and $\psi,\psi'$ are continuous. Hence $J=\mathrm{Im}(\psi^*\psi')$ does not depend on $z$.

- In vacuum, $\psi=e^{ik_0z}+re^{-ik_0z}$ gives $J=k_0(1-R)$.
- In the substrate, $\psi\propto e^{ik_2z}$ gives $J=0$ for imaginary $k_2$ and $J>0$ for real $k_2>0$.

So for flat interfaces $R=1$ below $\theta_{c2}$ and $R<1$ above it. Total reflection from the stack ends at the critical angle of the *substrate*. The film's angle $\theta_{c1}$ marks where the wave inside the film starts to propagate.

**Reflectivity at $\theta_{c1}$, for $\delta_1>\delta_2$.** Here $k_1=0$, so $\psi''=0$ in the film and $\psi$ is linear. Matching to the substrate wave at $z=t$ gives, up to a constant,
$$\psi=1+ik_2(z-t).$$
At $z=0$ the vacuum field has $\psi=1+r$ and $\psi'=ik_0(1-r)$ up to the same constant, so $r=(ik_0\psi-\psi')/(ik_0\psi+\psi')$. With $\psi(0)=1-ik_2t$ and $\psi'(0)=ik_2$,
$$R(\theta_{c1})=\frac{(k_0-k_2)^2+(k_0k_2t)^2}{(k_0+k_2)^2+(k_0k_2t)^2}.$$

## 4. One interface, displaced by $\zeta$

From here on $\theta$ exceeds all critical angles, so every $k_j$ is real and positive. Let the interface between media $j$ and $l=j+1$ lie at $z=\zeta$, measured from its mean position. Write
$$\psi_j=Ae^{ik_jz}+Be^{-ik_jz},\qquad \psi_l=Ce^{ik_lz}+De^{-ik_lz}.$$
Continuity of $\psi$ and $\psi'$ at $\zeta$ gives two linear equations. Half their sum and half their difference, after division of the second by $ik_j$, give
$$A=\frac{k_j+k_l}{2k_j}e^{i(k_l-k_j)\zeta}C+\frac{k_j-k_l}{2k_j}e^{-i(k_j+k_l)\zeta}D,$$
$$B=\frac{k_j-k_l}{2k_j}e^{i(k_j+k_l)\zeta}C+\frac{k_j+k_l}{2k_j}e^{-i(k_l-k_j)\zeta}D.$$

**Flat interface.** Set $\zeta=0$ and $D=0$. The Fresnel amplitude is
$$r_{jl}=\frac BA=\frac{k_j-k_l}{k_j+k_l}.$$

## 5. Gaussian roughness

Further premises:

1. The height $\zeta$ varies along the interface with a Gaussian distribution of mean zero and standard deviation $\sigma$.
2. The matching relations of section 4 hold locally at each height.
3. $C$ and $D$ are the same at every lateral position, and the specular amplitudes $A$ and $B$ are the lateral averages of the local ones.

For a Gaussian, completing the square gives
$$\langle e^{iq\zeta}\rangle=\int_{-\infty}^{\infty}\frac{e^{-\zeta^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}\,e^{iq\zeta}\,d\zeta=e^{-q^2\sigma^2/2}.$$
This is even in $q$, so the averaged relations are symmetric:
$$A=PC+QD,\qquad B=QC+PD,$$
$$P=\frac{k_j+k_l}{2k_j}e^{-(k_j-k_l)^2\sigma^2/2},\qquad Q=\frac{k_j-k_l}{2k_j}e^{-(k_j+k_l)^2\sigma^2/2}.$$
With $D=0$ the rough-interface amplitude is $\tilde r_{jl}=Q/P$. Since $(k_j+k_l)^2-(k_j-k_l)^2=4k_jk_l$,
$$\boxed{\tilde r_{jl}=r_{jl}\,e^{-2k_jk_l\sigma^2}}.$$
This is the Névot–Croce factor. It multiplies the amplitude; the reflectivity of a single interface carries its square, $e^{-4k_jk_l\sigma^2}$.

## 6. Film on a substrate

Let $C,D$ be the downward and upward amplitudes in the film, referred to $z=0$. Referred to $z=t$ they are $Ce^{ik_1t}$ and $De^{-ik_1t}$. The substrate holds no upward wave, so
$$De^{-ik_1t}=\tilde r_{12}Ce^{ik_1t}\quad\Rightarrow\quad D=\tilde r_{12}e^{i\varphi}C,\qquad \varphi=2k_1t.$$
Insert this in the averaged relations at the upper interface and divide numerator and denominator by $PC$:
$$r=\frac BA=\frac{\tilde r_{01}+\tilde r_{12}e^{i\varphi}}{1+\tilde r_{01}\tilde r_{12}e^{i\varphi}}.$$
Write $a=\tilde r_{01}$ and $b=\tilde r_{12}$, both real. Then
$$R=\frac{a^2+b^2+2ab\cos\varphi}{1+a^2b^2+2ab\cos\varphi}.$$

## 7. Kiessig fringes

At fixed $a,b$,
$$\frac{\partial R}{\partial\cos\varphi}=\frac{2ab\,(1-a^2)(1-b^2)}{(1+a^2b^2+2ab\cos\varphi)^2}.$$
Because $|a|,|b|<1$, this has the sign of $ab$. As $\varphi$ varies, $R$ thus runs between two envelopes, reached at $\cos\varphi=\pm1$.

The sign of $ab$ follows from the densities. Vacuum has $\delta_0=0$, so $k_1<k_0$ and $a>0$. The sign of $b$ is that of $k_1-k_2$, hence that of $\delta_2-\delta_1$.

| Case | upper envelope (bright) | lower envelope (dark) |
|---|---|---|
| film denser in electrons, $\delta_1>\delta_2$ | $m_0=1/2$ | $m_0=0$ |
| substrate denser in electrons, $\delta_2>\delta_1$ | $m_0=0$ | $m_0=1/2$ |

Here the phase is written $\varphi=2\pi(m+m_0)$ with integer $m$ and $\varphi>0$. Substituting $\varphi=2kt\sqrt{\sin^2\theta-2\delta_1}$ and squaring,
$$\sin^2\theta_m=2\delta_1+(m+m_0)^2\left(\frac{\lambda}{2t}\right)^2,$$
and for small angles
$$\boxed{\theta_m^2=\theta_{c1}^2+(m+m_0)^2\left(\frac{\lambda}{2t}\right)^2}.$$
Roughness leaves this condition unchanged, because its factors are positive and keep the signs of $a$ and $b$.

**Touching points and extrema.** At a touching point $\sin\varphi=0$, so the phase contributes nothing to $dR/d\theta$. What remains is the slope of the envelope. A local extremum of $R(\theta)$ therefore coincides with $\theta_m$ if the envelope is level there, and is displaced if it slopes.

**Inversion for a denser film.** Let $s_1,s_2$ be $\sin\theta$ at the dark orders $m=1,2$. Then $s_1^2=2\delta_1+(\lambda/2t)^2$ and $s_2^2=2\delta_1+4(\lambda/2t)^2$. Eliminating one unknown at a time,
$$t=\frac\lambda2\sqrt{\frac{3}{s_2^2-s_1^2}},\qquad 2\delta_1=\frac{4s_1^2-s_2^2}{3}.$$
The simpler estimate $t_0=\lambda/[2(s_2-s_1)]$ ignores refraction. Since $s_2-s_1=3(\lambda/2t)^2/(s_1+s_2)$ and $s_1+s_2>3\lambda/2t$, it gives $t_0>t$.

## 8. Illustration: Ta barrier on SiO₂

Take a barrier of thickness 3 nm and a wavelength of 0.154 nm. The stack is modelled with assumed electron densities of 4000 nm⁻³ for the Ta film and 700 nm⁻³ for the oxide, and an assumed roughness $\sigma=$ 0.3 nm at both interfaces. The results below belong to this model.

**Critical angles.** The formula for $\delta$ gives 4.25 × 10⁻⁵ for the film and 7.45 × 10⁻⁶ for the oxide. Hence $\theta_{c1}=$ 0.529° and $\theta_{c2}=$ 0.221°. With flat interfaces total reflection ends at the lower, oxide value. At the film's critical angle $R$ has already dropped to 0.226, so the edge of total reflection does not give the film density.

**Fringes.** The film is the denser medium, so dark orders have $m_0=0$. The extrema of the rough-stack $R(\theta)$ were located numerically:

| Feature | angle from fringe condition (°) | extremum of $R(\theta)$ (°) |
|---|---|---|
| dark, $m=1$ | 1.563 | 1.565 |
| bright, $m+m_0=3/2$ | 2.269 | 2.010 |
| dark, $m=2$ | 2.990 | 2.992 |

Both minima agree with the fringe condition within 1 percent. The maximum lies more than 5 percent below its bright order, so in this model the minima are the features to read.

**Thickness and density.** The two minima, put into the inversion formulas, return $t=$ 2.999 nm and $\theta_{c1}=$ 0.534°. The estimate without refraction returns 3.095 nm, which is too large, as derived.

**Roughness.** At the bright order $3/2$ the reflectivity is 6.51 × 10⁻⁴ for flat interfaces and 2.62 × 10⁻⁴ for rough ones, a ratio of 0.402. The squared Névot–Croce factor of the upper interface alone, $e^{-4k_0k_1\sigma^2}$, is 0.401. The two agree within 1 percent: with equal $\sigma$ at both interfaces, roughness here lowers the bright fringe by nearly the single-interface factor.